# Why Holes, Unlike Isotropic Electrons, Absorb Normally Incident Infrared in Quantum Wells: verification in Python

```python
"""Normal-incidence intersubband absorption: holes versus isotropic electrons.

Result under test: for H = C sum_ab D_ab k_a k_b + V(z), C = hbar^2/(2 m0),
light polarised along x couples subbands through W_x = sum_b D_xb k_b.
One isotropic band: no intersubband element of W_x.  Holes (J = 3/2):
|W_x| = sqrt(3) g3 |<HHn|k_z|LHm>| at zero in-plane wavevector, and the total
strength out of HH1 there equals g1 + g2 - m0/m_parallel.
Symbols: g1, g2, g3 Luttinger parameters; HH, LH heavy and light holes;
strength f = 4 C |W|^2 / (transition energy).  Hole energies are positive.
Units: meV, nm; W in 1/nm.  Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq

C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e3 * 1e18      # meV nm^2
g1, g2, g3 = 6.9, 2.1, 2.9                             # GaAs, rough
split_off = 340.0                                      # meV, rough
E_P, E_gap = 25000.0, 1500.0                           # meV, rough
m_el, m_el_barrier = 0.067, 0.10                       # units of m0, rough
V_hole, V_el = 200.0, 300.0                            # barrier heights, meV
width, barrier = 8.0, 10.0                             # nm
density, temperature = 0.01, 77.0                      # 1/nm^2, K
n_ref, eps_r, fwhm = 3.3, 13.0, 15.0                   # index, permittivity, meV

# ---- sine basis in a box that holds the well and both barriers ----
box, nb, h = width + 2 * barrier, 48, 0.01
z = (np.arange(round(box / h)) + 0.5) * h
n = np.arange(1, nb + 1)
phi = np.sqrt(2 / box) * np.sin(np.outer(n, z) * np.pi / box)
dphi = (np.sqrt(2 / box) * (n * np.pi / box)[:, None]
        * np.cos(np.outer(n, z) * np.pi / box))
outside = np.abs(z - box / 2) > width / 2
OUT = (phi * outside) @ phi.T * h
K2 = np.diag((n * np.pi / box) ** 2)
K = np.zeros((nb, nb), complex)
for a in range(nb):
    for b in range(nb):
        if (a + b) % 2:
            K[a, b] = -4j * n[a] * n[b] / (box * (n[a]**2 - n[b]**2))
ID = np.eye(nb)


def hamiltonian(D, V0, kx=0.0, ky=0.0, offset=None):
    d = D.shape[2]
    H = C * (np.kron(D[2, 2], K2)
             + 2 * np.kron(kx * D[0, 2] + ky * D[1, 2], K)
             + np.kron(kx**2 * D[0, 0] + 2 * kx * ky * D[0, 1]
                       + ky**2 * D[1, 1], ID))
    H = H + np.kron(np.eye(d), V0 * OUT)
    return H if offset is None else H + np.kron(offset, ID)


def velocity(D, axis, kx=0.0, ky=0.0):
    return (np.kron(D[axis, 2], K)
            + np.kron(kx * D[axis, 0] + ky * D[axis, 1], ID))


def strengths(E, U, W, g):
    """Strength from the lowest g-fold level to each higher g-fold level."""
    M = np.abs(U.conj().T @ W @ U[:, :g]) ** 2
    M = M.reshape(len(E) // g, g, g).sum(axis=(1, 2)) / g
    level = E[::g]
    out = np.zeros(len(level))
    out[1:] = 4 * C * M[1:] / (level[1:] - level[0])
    return out


# ---- valence bands from p orbitals X, Y, Z with spin ----
def orbital_tensor(a1, a2, a3):
    D = np.zeros((3, 3, 6, 6), complex)
    for a in range(3):
        for b in range(3):
            O = np.zeros((3, 3))
            if a == b:
                O += np.eye(3) * (a1 - 2 * a2)
                O[a, a] = a1 + 4 * a2
            else:
                O[a, b] = O[b, a] = 3 * a3
            D[a, b] = np.kron(O, np.eye(2))
    return D


eps = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[a, b, c], eps[a, c, b] = 1, -1
L = -1j * eps
S = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]]) / 2
J6 = [np.kron(L[a], np.eye(2)) + np.kron(np.eye(3), S[a]) for a in range(3)]
LS = sum(np.kron(L[a], S[a]) for a in range(3))
basis_J = np.linalg.eigh(LS + 0.1 * J6[2])[1]
P4 = basis_J[:, 2:]                      # order: HH-, LH-, LH+, HH+


def project(D):
    return np.einsum('pi,abpq,qj->abij', P4.conj(), D, P4)


D6 = orbital_tensor(g1, g2, g3)
D4 = project(D6)
J = [P4.conj().T @ j @ P4 for j in J6]
for a in range(3):
    for b in range(3):
        if a == b:
            lutt = (g1 + 2.5 * g2) * np.eye(4) - 2 * g2 * J[a] @ J[a]
        else:
            lutt = -g3 * (J[a] @ J[b] + J[b] @ J[a])
        assert np.allclose(D4[a, b], lutt, atol=1e-10)
hh_up = basis_J[:, 5]
image = D6[0, 2] @ hh_up
weight_all = np.linalg.norm(image) ** 2
weight_LH = np.linalg.norm(P4.conj().T @ image) ** 2
assert abs(weight_all - 4.5 * g3**2) < 1e-9
assert abs(weight_LH - 3 * g3**2) < 1e-9

# ---- origin of the X-Z coupling: elimination of the s-like band ----
kv = np.array([0.006, 0.003, 0.008])
kane = np.zeros((4, 4), complex)
kane[0, 0] = E_gap
kane[0, 1:] = 1j * np.sqrt(C * E_P) * kv
kane[1:, 0] = kane[0, 1:].conj()
w, v = np.linalg.eigh(kane)
u_, s_, vh_ = np.linalg.svd(v[1:, :3])
Q = u_ @ vh_
H_val = Q @ np.diag(w[:3]) @ Q.conj().T
N_numeric = -H_val[0, 2].real / (C * kv[0] * kv[2])
assert abs(N_numeric / (E_P / E_gap) - 1) < 2e-3

# ---- hole subbands at zero in-plane wavevector ----
E, U = np.linalg.eigh(hamiltonian(D4, V_hole))
part = (np.abs(U.reshape(4, nb, -1)) ** 2).sum(axis=1)
hh_weight = (part[0] + part[3])[::2]
HH, LH = np.where(hh_weight > 0.5)[0], np.where(hh_weight < 0.5)[0]
level = E[::2]
fx = strengths(E, U, velocity(D4, 0), 2)
fz = strengths(E, U, velocity(D4, 2), 2)
dE = level[LH[1]] - level[0]
assert HH[0] == 0


def well_level(mass, V0, number):
    k0 = np.sqrt(V0 * mass / C)
    k = brentq(lambda q: q * width + 2 * np.arcsin(q / k0) - number * np.pi,
               0, k0)
    return C * k * k / mass


m_hh, m_lh = 1 / (g1 - 2 * g2), 1 / (g1 + 2 * g2)
assert abs(level[0] - well_level(m_hh, V_hole, 1)) < 0.05
assert abs(level[LH[1]] - well_level(m_lh, V_hole, 2)) < 0.05

eh, uh = np.linalg.eigh(C * K2 / m_hh + V_hole * OUT)
el, ul = np.linalg.eigh(C * K2 / m_lh + V_hole * OUT)
kz_HL = abs(uh[:, 0] @ K @ ul[:, 1])
Wx_hole = np.sqrt(3) * g3 * kz_HL
assert abs(fx[LH[1]] / (4 * C * Wx_hole**2 / dE) - 1) < 1e-6
assert fx[HH[1]] < 1e-12 and fx[LH[0]] < 1e-12

# sum rule: strength against the curvature of the subband
dk = 0.003
E_k = np.linalg.eigvalsh(hamiltonian(D4, V_hole, dk))
curv = (E_k[0] - E[0]) / (C * dk**2)
assert abs(curv - (g1 + g2 - fx.sum())) < 5e-3

# growth of the transitions that are closed at zero wavevector
k_small = 0.004
scan = []
for k in (k_small, 2 * k_small):
    e_, u_k = np.linalg.eigh(hamiltonian(D4, V_hole, k))
    scan.append(strengths(e_, u_k, velocity(D4, 0, k), 2))
ratio_HH2 = scan[1][HH[1]] / scan[0][HH[1]]
ratio_LH1 = scan[1][LH[0]] / scan[0][LH[0]]
assert abs(ratio_HH2 / 16 - 1) < 0.05 and abs(ratio_LH1 / 4 - 1) < 0.05
f_LH1 = (4 * C * 3 * g2**2 * k_small**2 * (uh[:, 0] @ ul[:, 0])**2
         / (level[LH[0]] - level[0]))
assert abs(scan[0][LH[0]] / f_LH1 - 1) < 0.03

# make D a multiple of the unit matrix: absorption must disappear
k_test = 0.1


def total_x(D):
    e_, u_k = np.linalg.eigh(hamiltonian(D, V_hole, k_test))
    M = np.abs(u_k.conj().T @ velocity(D, 0, k_test) @ u_k[:, 0]) ** 2
    up = e_ - e_[0] > 0.01
    return np.sum(4 * C * M[up] / (e_[up] - e_[0]))


total_real = total_x(D4)
total_iso = total_x(project(orbital_tensor(g1, 0.0, 0.0)))
assert total_iso < 1e-12 and total_real > 0.5

# ---- electrons: isotropic mass, then a tilted valley ----
kF = np.sqrt(2 * np.pi * density)
De = (np.eye(3) / m_el)[:, :, None, None]
Ee, Ue = np.linalg.eigh(hamiltonian(De, V_el, kF))
fe_x = strengths(Ee, Ue, velocity(De, 0, kF), 1)
fe_z = strengths(Ee, Ue, velocity(De, 2, kF), 1)
assert fe_x.sum() < 1e-12 and fe_z[1] > 1
m_long, m_trans = 0.92, 0.19                           # Si valley, rough
axis = np.array([1, 0, 1]) / np.sqrt(2)
wt = np.eye(3) / m_trans + (1/m_long - 1/m_trans) * np.outer(axis, axis)
Dt = wt[:, :, None, None]
Et, Ut = np.linalg.eigh(hamiltonian(Dt, V_el))
ft = strengths(Et, Ut, velocity(Dt, 0), 1).sum()
curv_t = (np.linalg.eigvalsh(hamiltonian(Dt, V_el, dk))[0] - Et[0]) / (C*dk**2)
assert abs(ft - wt[0, 2]**2 / wt[2, 2]) < 5e-3
assert abs(curv_t - (wt[0, 0] - ft)) < 5e-3


# ---- time propagation with k -> k + A0 sin(w t), hbar = 1 ----
def driven_loss(E, U, D, pol, kx, g, A0, omega, periods, keep):
    U = U[:, :keep]
    M1 = 2 * C * U.conj().T @ velocity(D, pol, kx) @ U
    M2 = C * U.conj().T @ np.kron(D[pol, pol], ID) @ U
    steps, cycle = 48, np.eye(keep, dtype=complex)
    dt = 2 * np.pi / omega / steps
    for s in range(steps):
        A = A0 * np.sin(omega * (s + 0.5) * dt)
        e_, q_ = np.linalg.eigh(np.diag(E[:keep]) + A * M1 + A * A * M2)
        cycle = (q_ * np.exp(-1j * e_ * dt)) @ q_.conj().T @ cycle
    psi = np.linalg.matrix_power(cycle, periods)[:, 0]
    return np.sum(np.abs(psi[g:]) ** 2)


coupling = 0.25                                        # meV
A_hole = coupling / (C * Wx_hole)
cyc_h = round(0.5 * dE / (2 * np.pi * coupling))
loss_h = driven_loss(E, U, D4, 0, 0.0, 2, A_hole, dE, cyc_h, 48)
pred_h = np.sin(coupling * 2 * np.pi * cyc_h / dE) ** 2
dEe = Ee[1] - Ee[0]
Wz_el = abs(Ue[:, 1].conj() @ K @ Ue[:, 0]) / m_el
cyc_e = round(0.5 * dEe / (2 * np.pi * coupling))
loss_ex = driven_loss(Ee, Ue, De, 0, kF, 1, A_hole, dEe, cyc_e, 24)
loss_ez = driven_loss(Ee, Ue, De, 2, kF, 1, coupling / (C * Wz_el), dEe,
                      cyc_e, 24)
pred_e = np.sin(coupling * 2 * np.pi * cyc_e / dEe) ** 2
assert abs(loss_h - pred_h) < 0.02 and abs(loss_ez - pred_e) < 0.02
assert loss_ex < 1e-10

# ---- absorption spectrum of one well at normal incidence ----
S0 = sc.h * sc.e**2 / (4 * sc.epsilon_0 * sc.m_e * sc.c * n_ref)
S0 *= 1e3 * 1e18 / sc.e                                # meV nm^2
line_peak = 2 / (np.pi * fwhm)                         # 1/meV
simple = S0 * density * fx[LH[1]] * line_peak
field = dE * 1e-3 * A_hole * 1e9                       # V/m
rate = (2 * np.pi / sc.hbar * (C * A_hole * Wx_hole)**2 * line_peak
        * 1e-3 * sc.e)                                 # 1/s
intensity = 0.5 * n_ref * sc.epsilon_0 * sc.c * field**2
golden = density * 1e18 * dE * 1e-3 * sc.e * rate / intensity
assert abs(golden / simple - 1) < 1e-6

kT = sc.k * temperature / sc.e * 1e3
step_k, n_keep = 0.03, 32
k_grid = (np.arange(44) + 0.5) * step_k      # long: the lowest subband is flat
angles = (np.arange(3) + 0.5) * np.pi / 12
data = []
for k in k_grid:
    for t in angles:
        kx, ky = k * np.cos(t), k * np.sin(t)
        e_, q_ = eigh(hamiltonian(D4, V_hole, kx, ky),
                      subset_by_index=[0, n_keep - 1])
        M = sum(np.abs(q_.conj().T @ velocity(D4, p, kx, ky) @ q_)**2
                for p in (0, 1)) / 2
        data.append((k * step_k / (2 * np.pi) / len(angles), e_, M))


def fermi(e_, mu):
    return 1 / (1 + np.exp(np.clip((e_ - mu) / kT, -500, 500)))


mu = brentq(lambda m: sum(g * fermi(e_, m).sum() for g, e_, M in data)
            - density, -200, 200)
share = sum(g * fermi(e_[:2], mu).sum() for g, e_, M in data) / density
edge_occupation = max(fermi(e_[0], mu) for g, e_, M in data[-len(angles):])
assert edge_occupation < 1e-3
photon = np.arange(20.0, 201.0, 1.0)
spectrum = np.zeros_like(photon)
i_low, i_up = np.triu_indices(n_keep, 1)
for g, e_, M in data:
    gap = e_[i_up] - e_[i_low]
    occ = fermi(e_, mu)
    ok = gap > 1.0
    amp = (4 * C * M[i_up, i_low][ok] / gap[ok]
           * (occ[i_low] - occ[i_up])[ok])
    shape = (fwhm / 2 / np.pi) / ((photon[:, None] - gap[ok])**2
                                  + (fwhm / 2)**2)
    spectrum += S0 * g * shape @ amp
window = photon >= 70
top = photon[window][np.argmax(spectrum[window])]

# ---- sizes of neglected effects ----
so = 2 * split_off / 3 * (0.5 * np.eye(6) - LS)
E6, U6 = np.linalg.eigh(hamiltonian(D6, V_hole, offset=so))
f6 = strengths(E6, U6, velocity(D6, 0), 2)
j6 = int(np.argmax(f6))
dE6 = E6[2 * j6] - E6[0]
rho_h, rho_l = (uh[:, 0] @ phi)**2, (ul[:, 1] @ phi)**2
net = density * (rho_h - np.where(outside, 0, 1 / width))
pot = -np.cumsum(np.cumsum(net) * h) * h * sc.e / sc.epsilon_0 * 1e12 / eps_r
hartree = np.sum(pot * (rho_l - rho_h)) * h
bias = 2.0                                             # meV/nm
inv_m = np.where(outside, 1 / m_el_barrier, 1 / m_el)
IM = (phi * inv_m) @ phi.T * h
Hm = (C * (dphi * inv_m) @ dphi.T * h + V_el * OUT + C * kF**2 * IM
      + (phi * bias * (z - box / 2)) @ phi.T * h)
em, um = np.linalg.eigh(Hm)
G = (phi * inv_m) @ dphi.T * h
wx_m = kF * abs(um[:, 0] @ IM @ um[:, 1])
wz_m = abs(um[:, 0] @ (G - G.T) @ um[:, 1]) / 2
leak = (wx_m / wz_m)**2


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}g} {unit}'.rstrip())


show('C = hbar^2/(2 m0)', C, 'meV nm^2', 5)
print('Luttinger g1, g2, g3 (rough GaAs):', g1, g2, g3)
print('well width, each barrier:', width, barrier, 'nm')
print('hole, electron barrier heights:', V_hole, V_el, 'meV')
show('E_P (rough)', E_P, 'meV', 5)
show('band gap (rough)', E_gap, 'meV')
show('s-band contribution to g3, E_P/(6 Eg)', N_numeric / 6)
show('HH mass along z', m_hh, 'm0', 3)
show('LH mass along z', m_lh, 'm0', 3)
print('HH1, HH2, HH3:', *(f'{level[i]:.1f}' for i in HH[:3]), 'meV')
print('LH1, LH2:', *(f'{level[i]:.1f}' for i in LH[:2]), 'meV')
show('HH1-LH2 energy', dE, 'meV')
show('HH1-LH2 wavelength', sc.h * sc.c / (dE * 1e-3 * sc.e) * 1e6, 'um', 3)
show('|<HH1|kz|LH2>|', kz_HL, '1/nm')
show('|Wx| HH1-LH2', Wx_hole, '1/nm')
show('x strength HH1-LH2', fx[LH[1]])
show('x strength HH1 to all', fx.sum())
show('HH1 in-plane curvature m0/m (from dispersion)', curv)
show('HH1 in-plane mass', 1 / curv, 'm0', 3)
show('z strength HH1-HH2', fz[HH[1]])
show('HH1-HH2 x strength ratio on doubling k', ratio_HH2)
show('HH1-LH1 x strength ratio on doubling k', ratio_LH1)
show('total x strength of holes at k = 0.1/nm', total_real)
print(f'same with g2 = g3 = 0: {total_iso:.1e}')
print('electron mass in well (rough):', m_el, 'm0')
show('electron 1-2 energy', dEe, 'meV')
show('electron wavevector used (Fermi)', kF, '1/nm', 3)
print(f'electron x strength, total: {fe_x.sum():.1e}')
show('electron z strength 1-2', fe_z[1])
print('tilted valley masses (rough Si):', m_long, m_trans, 'm0, tilt 45 deg')
show('tilted valley total x strength', ft)
show('driving field on holes', field / 1e5, 'kV/cm', 3)
print(f'hole loss, x field: {loss_h:.4f}; predicted {pred_h:.4f}')
print(f'electron loss, x field: {loss_ex:.1e}')
print(f'electron loss, z field: {loss_ez:.4f}; predicted {pred_e:.4f}')
show('hole density', density * 1e14, 'cm^-2')
print('temperature:', temperature, 'K; line width (FWHM):', fwhm, 'meV')
print('refractive index, permittivity (rough):', n_ref, eps_r)
show('absorbed per well, all holes at k = 0', 100 * simple, '%', 3)
for e0 in (30, 50, 70, 90, 110, 130, 150):
    value = 100 * spectrum[np.argmin(abs(photon - e0))]
    print(f'absorbed per well at {e0} meV: {value:.3f} %')
show('largest absorption in 70-200 meV lies at', top, 'meV')
show('absorbed per well there', 100 * spectrum[window].max(), '%', 3)
show('share of holes in lowest subband', 100 * share, '%', 3)
show('split-off energy (rough)', split_off, 'meV')
show('six-band HH1-LH2 energy', dE6, 'meV')
show('six-band x strength HH1-LH2', f6[j6])
show('space-charge shift of HH1-LH2, doped well', hartree, 'meV', 2)
show('LH2 probability in barriers', 100 * np.sum(rho_l[outside]) * h, '%', 3)
show('bias field on electron well', bias * 10, 'kV/cm')
print('electron barrier mass (rough):', m_el_barrier, 'm0')
print(f'x/z ratio from mass mismatch, lowest two levels, biased: {leak:.1e}')
print('PASS')
```

Printed output:

```
C = hbar^2/(2 m0): 38.1 meV nm^2
Luttinger g1, g2, g3 (rough GaAs): 6.9 2.1 2.9
well width, each barrier: 8.0 10.0 nm
hole, electron barrier heights: 200.0 300.0 meV
E_P (rough): 25000 meV
band gap (rough): 1500 meV
s-band contribution to g3, E_P/(6 Eg): 2.778
HH mass along z: 0.37 m0
LH mass along z: 0.0901 m0
HH1, HH2, HH3: 11.4 45.1 99.4 meV
LH1, LH2: 34.5 129.0 meV
HH1-LH2 energy: 117.6 meV
HH1-LH2 wavelength: 10.5 um
|<HH1|kz|LH2>|: 0.2907 1/nm
|Wx| HH1-LH2: 1.46 1/nm
x strength HH1-LH2: 2.761
x strength HH1 to all: 2.838
HH1 in-plane curvature m0/m (from dispersion): 6.162
HH1 in-plane mass: 0.162 m0
z strength HH1-HH2: 2.613
HH1-HH2 x strength ratio on doubling k: 15.86
HH1-LH1 x strength ratio on doubling k: 3.998
total x strength of holes at k = 0.1/nm: 4.125
same with g2 = g3 = 0: 2.5e-31
electron mass in well (rough): 0.067 m0
electron 1-2 energy: 132.7 meV
electron wavevector used (Fermi): 0.251 1/nm
electron x strength, total: 4.4e-31
electron z strength 1-2: 14.76
tilted valley masses (rough Si): 0.92 0.19 m0, tilt 45 deg
tilted valley total x strength: 1.373
driving field on holes: 5.29 kV/cm
hole loss, x field: 0.2245; predicted 0.2248
electron loss, x field: 0.0e+00
electron loss, z field: 0.2269; predicted 0.2274
hole density: 1e+12 cm^-2
temperature: 77.0 K; line width (FWHM): 15.0 meV
refractive index, permittivity (rough): 3.3 13.0
absorbed per well, all holes at k = 0: 0.39 %
absorbed per well at 30 meV: 0.090 %
absorbed per well at 50 meV: 0.047 %
absorbed per well at 70 meV: 0.067 %
absorbed per well at 90 meV: 0.043 %
absorbed per well at 110 meV: 0.045 %
absorbed per well at 130 meV: 0.091 %
absorbed per well at 150 meV: 0.057 %
largest absorption in 70-200 meV lies at: 124 meV
absorbed per well there: 0.0996 %
share of holes in lowest subband: 91.6 %
split-off energy (rough): 340 meV
six-band HH1-LH2 energy: 106.4 meV
six-band x strength HH1-LH2: 2.328
space-charge shift of HH1-LH2, doped well: -1.8 meV
LH2 probability in barriers: 24.4 %
bias field on electron well: 20 kV/cm
electron barrier mass (rough): 0.1 m0
x/z ratio from mass mismatch, lowest two levels, biased: 1.2e-05
PASS
```
